# Diagonal two-electron radial integrals in finite-element DVR from the Poisson equation: a numerical check

```python
# Finite-element DVR (n Gauss-Lobatto nodes per element, nodes r_i, weights w_i, box [0,R],
# chi_i = f_i/sqrt(w_i), end functions dropped). Hartree atomic units. Result under test:
#   (chi_i chi_j | r<^l/r>^(l+1) | chi_k chi_m) -> delta_ij delta_km V_ik,
#   V_ik = (2l+1) Tinv_ik/(r_i sqrt(w_i) r_k sqrt(w_k)) + (r_i r_k)^l / R^(2l+1),
#   T_ik = int chi_i' chi_k' dr + delta_ik l(l+1)/r_i^2,
# valid for contraction with smooth densities. "naive" = kernel r<^l/r>^(l+1) at the nodes.
# h = element length, H = h/2, f = rho/r, y = r * potential of rho.
import numpy as np, sympy as sp, mpmath as mp
from fractions import Fraction as Fr
from math import factorial, log2
from numpy.polynomial import Legendre, Polynomial
from numpy.polynomial.legendre import leggauss
from scipy.linalg import eigh
from scipy.constants import physical_constants
from pyscf import gto

def lobatto(n):
    P = Legendre.basis(n - 1); d1 = P.deriv(); d2 = d1.deriv()
    xi = np.sort(d1.roots().real)
    for _ in range(2):
        xi = xi - d1(xi) / d2(xi)
    x = np.concatenate(([-1.0], xi, [1.0])); p = P(x)
    dx = x[:, None] - x[None, :]; np.fill_diagonal(dx, 1.0)
    D = p[:, None] / (p[None, :] * dx); np.fill_diagonal(D, 0.0)
    D[0, 0] = -n * (n - 1) / 4; D[-1, -1] = n * (n - 1) / 4
    return x, 2 / (n * (n - 1) * p**2), D

class Mesh:
    def __init__(s, edges, n):
        x, wx, D = lobatto(n); E = len(edges) - 1; N = E * (n - 1) + 1
        r = np.zeros(N); w = np.zeros(N); K = np.zeros((N, N))
        el = np.zeros(N, int); xl = np.zeros(N); d0 = np.zeros(N)
        for e in range(E):
            a, h = edges[e], edges[e + 1] - edges[e]
            sl = slice(e * (n - 1), e * (n - 1) + n)
            r[sl] = a + h * (x + 1) / 2; w[sl] += wx * h / 2
            K[sl, sl] += (2 / h) * D.T @ (wx[:, None] * D); el[sl] = e; xl[sl] = x
        d0[:n] = D[0] * 2 / (edges[1] - edges[0])
        s.w0 = w[0]; s.r, s.w, s.el, s.x = r[1:-1], w[1:-1], el[1:-1], xl[1:-1]
        sw = np.sqrt(s.w); s.S = K[1:-1, 1:-1] / np.outer(sw, sw); s.d0 = d0[1:-1] / sw
        s.R = edges[-1]
    def V(s, l, boundary=True, origin_term=False):
        T = s.S + np.diag(l * (l + 1) / s.r**2)
        if origin_term:
            T = T + l * (l + 1) * s.w0 * np.outer(s.d0, s.d0)
        q = s.r * np.sqrt(s.w)
        V = (2 * l + 1) * np.linalg.inv(T) / np.outer(q, q)
        return V + np.outer(s.r**l, s.r**l) / s.R**(2 * l + 1) if boundary else V
    def naive(s, l):
        return np.minimum.outer(s.r, s.r)**l / np.maximum.outer(s.r, s.r)**(l + 1)
    def contract(s, V, rho):
        q = s.w * rho(s.r); return q @ V @ q

def cardinals(x):
    out = []
    for i in range(len(x)):
        p = Polynomial.fromroots(np.delete(x, i)); out.append(p / p(x[i]))
    return out
xg, wg = leggauss(40)

# first-element matrices against Gauss-Legendre quadrature
n, h = 7, 1.3
x, wx, D = lobatto(n); L = cardinals(x)
F = np.array([p(xg) for p in L]); dF = np.array([p.deriv()(xg) for p in L])
err_kin = abs((dF * wg) @ dF.T - D.T @ (wx[:, None] * D)).max()
rg, rn, wn = h * (xg + 1) / 2, h * (x + 1) / 2, wx * h / 2
C = (F[1:] * wg * h / 2 / rg**2) @ F[1:].T; Cd = np.diag(wn[1:] / rn[1:]**2)
d0 = D[0, 1:] * 2 / h
err_cen = abs(C - Cd - wn[0] * np.outer(d0, d0)).max()
assert err_kin < 1e-10 and err_cen < 1e-9 and abs(C - Cd).max() > 0.1
print(f"first element n={n}, h={h} bohr: derivative-matrix error < 1e-10: {err_kin < 1e-10}")
print(f"  max|exact-diagonal| of int f f/r^2 = {abs(C - Cd).max():.4f} 1/bohr, all from the r=0 term")

# radial Poisson equation by finite differences of the defining integral
mp.mp.dps = 40
rho = lambda t: t**4 * mp.exp(-1.5 * t)
for l in (0, 1, 2):
    y = lambda r: r**-l * mp.quad(lambda t: rho(t) * t**l, [0, r]) + \
        r**(l + 1) * mp.quad(lambda t: rho(t) * t**(-l - 1), [r, 5])
    r0, d = mp.mpf('1.7'), mp.mpf('1e-6'); y0 = y(r0)
    res = (y(r0 + d) - 2 * y0 + y(r0 - d)) / d**2 - l * (l + 1) * y0 / r0**2 \
        + (2 * l + 1) * rho(r0) / r0
    assert abs(res) < 1e-9

# polynomial densities in a small box: exact at n=l+6, not at n=l+5
print("rho=r^(l+2)(R-r)^2, edges 0,0.5,2 bohr (model density, a.u.)")
r, t = sp.symbols('r t', positive=True)
for l in range(4):
    ps = sp.expand(r**(l + 2) * (2 - r)**2)
    inner = sp.integrate(sp.expand(ps.subs(r, t) * t**l), (t, 0, r))
    ex = float(2 * sp.integrate(sp.expand(ps * inner / r**(l + 1)), (r, 0, 2)))
    Ql = float(inner.subs(r, 2)); f = lambda z: z**(l + 2) * (2 - z)**2
    m1, m0 = Mesh([0, .5, 2.], l + 6), Mesh([0, .5, 2.], l + 5)
    e1 = m1.contract(m1.V(l), f) - ex; e0 = m0.contract(m0.V(l), f) - ex
    miss = ex - m1.contract(m1.V(l, boundary=False), f)
    assert abs(e1) < 1e-11 and abs(e0) > 1e-9 and abs(miss - Ql**2 / 2**(2 * l + 1)) < 1e-11
    assert np.linalg.eigvalsh(m1.V(l)).min() > 0
    print(f"  l={l}: exact {ex:.10f}, err(n=l+5) {e0:.2e}, |err(n=l+6)| {abs(e1):.0e}, boundary part {miss:.8f}")

# l=0 closed form from hat and bubble functions against matrix inversion
edges, n = [0, 1., 2.5, 4.], 6
m = Mesh(edges, n); V = m.V(0); Vn = m.naive(0); Vc = Vn.copy()
phi = [(Legendre.basis(j + 1) - Legendre.basis(j - 1)) / (2 * j + 1) for j in range(1, n - 1)]
for i in range(len(m.r)):
    for k in range(len(m.r)):
        if m.el[i] == m.el[k]:
            a, b = edges[m.el[i]], edges[m.el[i] + 1]
            g = (min(m.r[i], m.r[k]) - a) * (b - max(m.r[i], m.r[k])) / (b - a)
            B = (b - a) / 4 * sum((2 * j + 3) * p(m.x[i]) * p(m.x[k]) for j, p in enumerate(phi))
            Vc[i, k] -= (g - B) / (m.r[i] * m.r[k])
assert abs(V - Vc).max() < 1e-11 and np.linalg.eigvalsh(Vn - V).min() > -1e-11
assert abs((V - Vn)[m.el[:, None] != m.el[None, :]]).max() < 1e-11
# true integrals over single basis functions of the second element
x, wx, D = lobatto(n); L = cardinals(x); a, b = edges[1], edges[2]
chi = lambda i: (lambda z: L[i](2 * (z - a) / (b - a) - 1) / np.sqrt(wx[i] * (b - a) / 2))
gl = lambda f, p, q: (q - p) / 2 * wg @ f(p + (q - p) * (xg + 1) / 2)
def true_int(rh):
    pot = lambda s: gl(rh, a, s) / s + gl(lambda z: rh(z) / z, s, b)
    return gl(lambda z: rh(z) * np.array([pot(s) for s in z]), a, b)
tdiag = true_int(lambda z: chi(2)(z)**2); toff = true_int(lambda z: chi(2)(z) * chi(3)(z))
i = (n - 1) + 2 - 1
assert abs(tdiag / V[i, i] - 1) > 1e-3 and toff > 1e-4 and V[i, i] < Vn[i, i]
print(f"l=0, edges {edges} bohr, n={n}: r_i={m.r[i]:.6f}, r_j={m.r[i+1]:.6f}, w_i={m.w[i]:.6f} bohr")
print(f"  V_ii={V[i,i]:.6f}, 1/r_i={Vn[i,i]:.6f}, true (ii|ii)={tdiag:.6f}, true (ij|ij)={toff:.6f} Eh")
print(f"  V_ij={V[i,i+1]:.6f}, 1/r_j={Vn[i,i+1]:.6f} Eh")

# exact hydrogenic integrals for rho = sqrt(c2) r^p exp(-al r)
def slater(c2, p, al, l):
    mm, nn = p + l, p - l - 1
    return 2 * c2 * sum(Fr(factorial(nn), factorial(k)) / al**(nn - k + 1)
                        * factorial(mm + k) / (2 * al)**(mm + k + 1) for k in range(nn + 1))
cases = [("F0(1s,1s)", Fr(16), 2, Fr(2), 0), ("G1(1s,2p)", Fr(1, 6), 3, Fr(3, 2), 1),
         ("F2(2p,2p)", Fr(1, 576), 4, Fr(1), 2)]
edges = [0, 1., 3., 6., 10., 16., 24., 34., 46., 60.]
print(f"hydrogen, edges {edges} bohr; errors = computed - exact, Eh")
for name, c2, p, al, l in cases:
    ex = slater(c2, p, al, l); f = lambda z: float(c2)**.5 * z**p * np.exp(-float(al) * z)
    print(f"  {name} exact {ex} = {float(ex):.12f} Eh")
    for n in (6, 10, 14):
        m = Mesh(edges, n)
        eP = m.contract(m.V(l), f) - float(ex); eN = m.contract(m.naive(l), f) - float(ex)
        print(f"    n={n} N={len(m.r)}: Poisson {eP:.1e}, naive {eN:.2e}")
    assert abs(eP) < 1e-10 and eN > 1e-6
    assert abs(m.contract(m.V(l, origin_term=True), f) - float(ex)) < 1e-10

# convergence in element length h for F0(1s,1s), uniform elements, R = 20 bohr
f = lambda z: 4 * z**2 * np.exp(-2 * z); exF = slater(Fr(16), 2, Fr(2), 0); ex = float(exF)
def errs(n, h):
    m = Mesh(list(np.linspace(0, 20, round(20 / h) + 1)), n)
    return m.contract(m.V(0), f) - ex, m.contract(m.naive(0), f) - ex
fs = 4 * r * sp.exp(-2 * r); ys = 1 - (1 + r) * sp.exp(-2 * r)
assert sp.simplify(sp.diff(ys, r, 2) + fs) == 0
I0, I1, I2 = (sp.integrate(sp.expand(sp.diff(fs, r, k)**2), (r, 0, sp.oo)) for k in range(3))
b3, b5 = (sp.diff(fs * ys, r, k).subs(r, 0) for k in (3, 5))
f12 = (sp.diff(fs, r) * sp.diff(fs, r, 2)).subs(r, 0)
c3 = I1 / 45 - (3 * I1 - b3) / 90
c4G, c4Q = I2 / 1575, -2 * (10 * I2 - 5 * f12 - b5) / 23625; c4 = c4G + c4Q
print(f"1s, R=20 bohr (a.u.): int f^2={I0}, int f'^2={I1}, int f''^2={I2}")
print(f"  (fy)'''(0)={b3}, (fy)^(5)(0)={b5}, f'(0)f''(0)={f12}; n=3 constant of I-I_h={c3}")
h = .125
(p1, q1), (p2, q2) = errs(3, h), errs(3, h / 2)
oP, oN = log2(p1 / p2), log2(q1 / q2)
preP, preN = -float(c3) * (h / 4)**4, float(I0) * (h / 2)**2 / 36
assert abs(oP - 4) < 0.5 and abs(oN - 2) < 0.2
assert abs(p2 / preP - 1) < 0.05 and abs(q2 / preN - 1) < 0.03
print(f"  n=3 h={h},{h/2} bohr: Poisson {p1:.3e},{p2:.3e} Eh order {oP:.2f}")
print(f"       naive {q1:.3e},{q2:.3e} Eh order {oN:.2f}")
print(f"       predicted at h={h/2}: Poisson {preP:.3e}, naive {preN:.3e} Eh")
(p1, q1), (p2, q2) = errs(4, .25), errs(4, .125); oN = log2(q1 / q2)
assert abs(oN - 2) < 0.2
print(f"  n=4 h=0.25,0.125 bohr: naive {q1:.3e},{q2:.3e} Eh order {oN:.2f}")

# n=4 Poisson error in 40-digit arithmetic (errors reach the double-precision round-off level)
def err4_mp(nel, R=20):
    s5 = 1 / mp.sqrt(5); x = [mp.mpf(-1), -s5, s5, mp.mpf(1)]
    p = [(5 * z**3 - 3 * z) / 2 for z in x]; wx = [1 / (6 * q**2) for q in p]
    D = [[p[i] / (p[j] * (x[i] - x[j])) if i != j else mp.mpf(0) for j in range(4)] for i in range(4)]
    D[0][0], D[3][3] = mp.mpf(-3), mp.mpf(3); H = mp.mpf(R) / nel / 2
    K = [[sum(wx[q] * D[q][i] * D[q][j] for q in range(4)) / H for j in range(4)] for i in range(4)]
    N = 3 * nel + 1; U = [dict() for _ in range(N)]; b = [mp.mpf(0)] * N; Q = mp.mpf(0)
    for e in range(nel):
        for i in range(4):
            gi = 3 * e + i
            if gi == 0 or gi == N - 1:
                continue
            ri = H * (2 * e + 1 + x[i]); wf = H * wx[i] * 4 * ri * mp.exp(-2 * ri)
            b[gi] += wf; Q += wf * ri
            for j in range(i, 4):
                if 3 * e + j < N - 1:
                    U[gi][3 * e + j] = U[gi].get(3 * e + j, 0) + K[i][j]
    tot = mp.mpf(0)
    for i in range(1, N - 1):
        tot += b[i]**2 / U[i][i]
        for j in U[i]:
            if j > i:
                fac = U[i][j] / U[i][i]; b[j] -= fac * b[i]
                for k in U[i]:
                    if k >= j:
                        U[j][k] = U[j].get(k, 0) - fac * U[i][k]
    return float(tot + Q**2 / R - mp.mpf(exF.numerator) / exF.denominator)
hs = [.25, .125, .0625, .03125]; e4 = [err4_mp(round(20 / h)) for h in hs]
assert abs(e4[0] - p1) < 1e-10 and abs(e4[1] - p2) < 1e-10
sc = [-e / (h / 2)**6 for e, h in zip(e4, hs)]; od = [log2(e4[k] / e4[k + 1]) for k in range(3)]
assert abs(od[-1] - 6) < 0.5 and abs(sc[-1] / float(c4) - 1) < 0.05
assert abs(od[0] - 6) > abs(od[1] - 6) > abs(od[2] - 6)
print(f"  n=4 constant of I-I_h: Galerkin {float(c4G):.6f}, quadrature {float(c4Q):.6f}, sum {c4} = {float(c4):.6f}")
for k in range(4):
    print(f"    h={hs[k]} bohr: Poisson {e4[k]:.3e} Eh, (I-I_h)/H^6={sc[k]:.6f}")
print("    apparent orders " + ", ".join(f"{o:.2f}" for o in od)
      + f"; H^8 coefficient from h={hs[2]}: {(sc[2]-float(c4))/(hs[2]/2)**2:.2f}")

# He atom, restricted Hartree-Fock
def he_dvr(m, V):
    H = m.S / 2 - np.diag(2 / m.r); p = np.linalg.eigh(H)[1][:, 0]**2; E = 0
    for _ in range(80):
        c = np.linalg.eigh(H + np.diag(V @ p))[1][:, 0]; p = (p + c**2) / 2
        h1, J = c @ H @ c, c**2 @ V @ c**2; Eo, E = E, 2 * h1 + J
    assert abs(E - Eo) < 1e-11
    return E, h1 + J, h1, J, c @ m.S @ c
edges = [0, .5, 1.5, 3., 6., 10., 20.]
m = Mesh(edges, 12); m16 = Mesh(edges, 16)
E, eps, h1, J, Tk = he_dvr(m, m.V(0)); E16 = he_dvr(m16, m16.V(0))[0]
En = he_dvr(m, m.naive(0))[0]; Eb, epsb = he_dvr(m, m.V(0, boundary=False))[:2]
mol = gto.M(atom='He 0 0 0', basis={'He': [[0, [0.03 * 2.0**k, 1.0]] for k in range(25)]}, verbose=0)
S = mol.intor('int1e_ovlp'); H = mol.intor('int1e_kin') + mol.intor('int1e_nuc'); eri = mol.intor('int2e')
c = eigh(H, S)[1][:, 0]; P = np.outer(c, c)
for _ in range(80):
    c = eigh(H + np.einsum('ijkl,kl->ij', eri, P), S)[1][:, 0]; c = c / np.sqrt(c @ S @ c)
    Pc = np.outer(c, c); P = (P + Pc) / 2
Jg = np.sum(Pc * np.einsum('ijkl,kl->ij', eri, Pc)); Eg, epsg = 2 * c @ H @ c + Jg, c @ H @ c + Jg
assert abs(E - E16) < 1e-9 and abs(E - Eg) < 2e-6 and abs(eps - epsg) < 1e-5
assert En - E > 1e-4 and abs(E - Eb - 1 / m.R) < 1e-10 and abs(eps - epsb - 1 / m.R) < 1e-8
assert abs(E + Tk) < 1e-7
eV = physical_constants['Hartree energy in eV'][0]
print(f"He RHF, edges {edges} bohr, n=12, N={len(m.r)}")
print(f"  h={h1:.9f}, J={J:.9f}, eps={eps:.9f}, kinetic={Tk:.8f} Eh")
print(f"  E={E:.9f} Eh = {E*eV:.5f} eV; virial ratio -V/T={(Tk-E)/Tk:.8f}")
print(f"  n=16 N={len(m16.r)}: E={E16:.9f} Eh, |change|={abs(E-E16):.0e} Eh")
print(f"  25 s Gaussians 0.03*2^k 1/bohr^2: E={Eg:.9f}, eps={epsg:.8f}, E-E_DVR={Eg-E:.1e} Eh")
print(f"  naive kernel: E={En:.9f} Eh, excess {En-E:.3e} Eh")
print(f"  no boundary term: E={Eb:.9f}, eps={epsb:.9f}, 1/R={1/m.R:.6f} Eh")
print("ALL CHECKS PASSED")
```

Running it gives:

```
first element n=7, h=1.3 bohr: derivative-matrix error < 1e-10: True
  max|exact-diagonal| of int f f/r^2 = 14.7754 1/bohr, all from the r=0 term
rho=r^(l+2)(R-r)^2, edges 0,0.5,2 bohr (model density, a.u.)
  l=0: exact 1.0158730159, err(n=l+5) -5.45e-05, |err(n=l+6)| 4e-16, boundary part 0.56888889
  l=1: exact 0.6403078403, err(n=l+5) -1.59e-05, |err(n=l+6)| 1e-16, boundary part 0.18575964
  l=2: exact 0.6440966441, err(n=l+5) -2.84e-06, |err(n=l+6)| 0e+00, boundary part 0.12899975
  l=3: exact 0.8486920487, err(n=l+5) -4.51e-07, |err(n=l+6)| 1e-16, boundary part 0.13373329
l=0, edges [0, 1.0, 2.5, 4.0] bohr, n=6: r_i=1.536076, r_j=1.963924, w_i=0.416144 bohr
  V_ii=0.633467, 1/r_i=0.651009, true (ii|ii)=0.505935, true (ij|ij)=0.006553 Eh
  V_ij=0.510634, 1/r_j=0.509185 Eh
hydrogen, edges [0, 1.0, 3.0, 6.0, 10.0, 16.0, 24.0, 34.0, 46.0, 60.0] bohr; errors = computed - exact, Eh
  F0(1s,1s) exact 5/8 = 0.625000000000 Eh
    n=6 N=44: Poisson 1.6e-06, naive 3.79e-03
    n=10 N=80: Poisson -8.1e-13, naive 1.22e-03
    n=14 N=116: Poisson -6.1e-14, naive 5.97e-04
  G1(1s,2p) exact 112/2187 = 0.051211705533 Eh
    n=6 N=44: Poisson -1.5e-08, naive 8.60e-04
    n=10 N=80: Poisson -2.2e-14, naive 2.78e-04
    n=14 N=116: Poisson -8.0e-16, naive 1.37e-04
  F2(2p,2p) exact 45/512 = 0.087890625000 Eh
    n=6 N=44: Poisson -1.0e-08, naive 1.67e-03
    n=10 N=80: Poisson -1.1e-16, naive 5.42e-04
    n=14 N=116: Poisson -1.0e-15, naive 2.66e-04
1s, R=20 bohr (a.u.): int f^2=1/2, int f'^2=2, int f''^2=40
  (fy)'''(0)=-48, (fy)^(5)(0)=320, f'(0)f''(0)=-64; n=3 constant of I-I_h=-5/9
  n=3 h=0.125,0.0625 bohr: Poisson 8.479e-06,5.299e-07 Eh order 4.00
       naive 2.255e-04,5.478e-05 Eh order 2.04
       predicted at h=0.0625: Poisson 5.298e-07, naive 5.425e-05 Eh
  n=4 h=0.25,0.125 bohr: naive 3.961e-04,9.879e-05 Eh order 2.00
  n=4 constant of I-I_h: Galerkin 0.025397, quadrature -0.033862, sum -8/945 = -0.008466
    h=0.25 bohr: Poisson 5.695e-08 Eh, (I-I_h)/H^6=-0.014930
    h=0.125 bohr: Poisson 6.063e-10 Eh, (I-I_h)/H^6=-0.010172
    h=0.0625 bohr: Poisson 8.287e-12 Eh, (I-I_h)/H^6=-0.008898
    h=0.03125 bohr: Poisson 1.244e-13 Eh, (I-I_h)/H^6=-0.008550
    apparent orders 6.55, 6.19, 6.06; H^8 coefficient from h=0.0625: -0.44
He RHF, edges [0, 0.5, 1.5, 3.0, 6.0, 10.0, 20.0] bohr, n=12, N=65
  h=-1.943724433, J=1.025768870, eps=-0.917955563, kinetic=2.86168000 Eh
  E=-2.861679996 Eh = -77.87028 eV; virial ratio -V/T=2.00000000
  n=16 N=89: E=-2.861679996 Eh, |change|=1e-13 Eh
  25 s Gaussians 0.03*2^k 1/bohr^2: E=-2.861679989, eps=-0.91795556, E-E_DVR=6.5e-09 Eh
  naive kernel: E=-2.860552638 Eh, excess 1.127e-03 Eh
  no boundary term: E=-2.911679996, eps=-0.967955563, 1/R=0.050000 Eh
ALL CHECKS PASSED
```
